\section*{Office hours: the Gummel symmetry condition}

\subsection*{Problem 1. What symmetry demands}

\textbf{Lecturer:} An nMOS transistor has two identical contacts, D and S. All potentials are measured from the bulk, and the gate stays at $V_G$. Set $V_D=V_x$ and $V_S=-V_x$, and let $I(V_x)$ be the channel current entering at D. Show that $I$ is odd, and find what this implies for its second derivative at $V_x=0$.

\paragraph{Solution.}

\textbf{Lecturer:} Interchanging the potentials of two identical contacts reverses the current. Here the interchange turns $V_x$ into $-V_x$, so
\begin{equation}
I(-V_x)=-I(V_x).
\label{odd}
\end{equation}
Differentiate both sides twice. The two minus signs from the inner function cancel on the left, which gives $I''(-V_x)=-I''(V_x)$. If $I''$ exists at the origin, then $I''(0)=-I''(0)$, and therefore
\begin{equation}
I''(0)=0.
\label{gummel}
\end{equation}

\textbf{Student:} Then a model that swaps source and drain whenever $V_x$ changes sign must pass. The swap makes it odd by construction.

\textbf{Lecturer:} Test that claim on $f(x)=x|x|$. It is odd, yet $f''=2$ on the right and $f''=-2$ on the left. Oddness ties the two sides together, but it does not make $f''$ exist at the origin.

\textbf{Student:} So what do I check?

\textbf{Lecturer:} The limit of $I''$ from the right. Call it $I''(0^+)$. By oddness the limit from the left is $I''(0^-)=-I''(0^+)$. The second derivative is continuous at the origin if and only if $I''(0^+)=0$, and otherwise it jumps by $2I''(0^+)$.

\subsection*{Problem 2. The source-referenced current along the test line}

\textbf{Lecturer:} Take the triode current
\begin{equation}
I_{\rm src}=\beta\,\frac{(V_{GS}-V_T)V_{DS}-\frac12 A V_{DS}^2}{1+V_{DS}/V_c},
\qquad V_c=E_cL,\quad V_{DS}\ge 0 .
\label{src}
\end{equation}
The premises are these: $\beta$ and $V_c$ are positive constants, $V_T$ and $A$ depend on $V_{SB}$ alone and are infinitely differentiable near $V_{SB}=0$, and the gate is above threshold, so that this triode expression applies near $V_{DS}=0$. The source is whichever contact has the lower potential. Write $I(V_x)$ for both signs of $V_x$.

\paragraph{Solution.}

\textbf{Student:} For $V_x>0$ the source is S, and $V_{DS}=2V_x$. The gate is fixed, so I leave $V_{GS}=V_G$.

\textbf{Lecturer:} The gate is fixed, but the source is not. It sits at $-V_x$, so the gate-to-source voltage grows. With $u=|V_x|$,
\begin{equation}
V_{DS}=2u,\qquad V_{GS}=V_G+u,\qquad V_{SB}=-u .
\label{bias}
\end{equation}

\textbf{Student:} And for $V_x<0$?

\textbf{Lecturer:} Then D has the lower potential and takes the role of source. Its potential is $-u$, and the other contact is at $+u$, so the voltages in (\ref{bias}) are unchanged. The current now enters at S, which changes its sign at D. Both cases together read
\begin{equation}
I(V_x)=\left\{\begin{array}{ll}
F(V_x), & V_x\ge 0,\\
-F(-V_x), & V_x<0,
\end{array}\right.
\label{branches}
\end{equation}
\begin{equation}
F(u)=\beta\,\frac{2u\,[V_G+u-V_T(-u)]-2A(-u)\,u^2}{1+2u/V_c}.
\label{F}
\end{equation}
The factor 2 before $A$ comes from $\frac12(2u)^2=2u^2$.

\subsection*{Problem 3. The one-sided second derivatives}

\textbf{Lecturer:} Define the values at zero source-bulk voltage,
\begin{equation}
V_{T0}=V_T(0),\quad \delta=\left.\frac{dV_T}{dV_{SB}}\right|_{0},\quad A_0=A(0),\quad V_{ov}=V_G-V_{T0}.
\label{defs}
\end{equation}
Find $I''(0^+)$ and $I''(0^-)$.

\paragraph{Solution.}

\textbf{Lecturer:} We need $F$ to second order in $u$. Start with the threshold.

\textbf{Student:} $V_T(-u)=V_{T0}-\delta u+O(u^2)$. The sign is negative, so $\delta$ should reduce the current.

\textbf{Lecturer:} The threshold enters the current with a minus sign of its own. For $\delta>0$, lowering the source lowers the threshold, and that raises the current:
\begin{equation}
V_G+u-V_T(-u)=V_{ov}+(1+\delta)u+O(u^2).
\label{drive}
\end{equation}

\textbf{Student:} But $A$ varies with source-bulk voltage too. You can't just drop that.

\textbf{Lecturer:} We can at this order. $A(-u)=A_0+O(u)$ is multiplied by $u^2$, so its variation enters at $u^3$. The numerator of (\ref{F}), without $\beta$, is
\begin{equation}
2V_{ov}u+2(1+\delta-A_0)u^2+O(u^3).
\label{num}
\end{equation}
The denominator contributes
\begin{equation}
\frac{1}{1+2u/V_c}=1-\frac{2u}{V_c}+O(u^2).
\label{den}
\end{equation}
Multiply the two expansions:
\begin{equation}
F(u)=\beta\left\{2V_{ov}u+\left[2(1+\delta-A_0)-\frac{4V_{ov}}{V_c}\right]u^2\right\}+O(u^3).
\label{expand}
\end{equation}
The second derivative at $u=0$ is twice the coefficient of $u^2$. From (\ref{branches}), the left branch has second derivative $-F''(-V_x)$. Hence
\begin{equation}
I''(0^\pm)=\pm\beta\left[4(1+\delta-A_0)-\frac{8V_{ov}}{V_c}\right].
\label{result}
\end{equation}

\textbf{Student:} Does the slope jump as well?

\textbf{Lecturer:} No. The left branch has slope $F'(-V_x)$, so both sides reach $I'(0)=2\beta V_{ov}$. The conductance with respect to $V_x$ is continuous but has a kink, unless the bracket in (\ref{result}) vanishes.

\subsection*{Problem 4. Where the first term comes from}

\textbf{Lecturer:} Remove velocity saturation by letting $V_c\to\infty$. Which $A$ satisfies the symmetry condition, and how does it follow from the channel charge?

\paragraph{Solution.}

\textbf{Student:} The bracket leaves $4(1+\delta-A_0)$, so $A_0=1+\delta$. That looks like tuning a parameter until the test passes.

\textbf{Lecturer:} Derive it without the test. Let the local channel potential be $V$, and let the local charge be proportional to $V_G-V-V_T(V)$. In the gradual-channel approximation with constant mobility,
\begin{equation}
I=\beta\int_{V_S}^{V_D}[V_G-V-V_T(V)]\,dV .
\label{integral}
\end{equation}
Interchanging the limits reverses the sign, so this current has the required symmetry. Now put $V=V_S+y$ and expand the threshold to first order about the source, $V_T(V_S+y)\approx V_T(V_S)+V_T'(V_S)\,y$. Then
\begin{equation}
I\approx\beta\left\{(V_{GS}-V_T)V_{DS}-\frac12\,[1+V_T'(V_{SB})]\,V_{DS}^2\right\}.
\label{linear}
\end{equation}
Comparison with (\ref{src}) gives $A=1+V_T'(V_{SB})$, and at zero source-bulk voltage $A_0=1+\delta$. The condition asks that $A$ and $V_T$ describe the same bulk charge.

\textbf{Student:} Then the linearised model is smooth at the origin.

\textbf{Lecturer:} Its second derivative is continuous. Go further: insert $A=1+V_T'$ into (\ref{F}) with $V_c\to\infty$. The coefficient of $u^4$ becomes $-\frac23\beta V_T'''(0)$, so
\begin{equation}
I''''(0^\pm)=\mp16\,\beta\,V_T'''(0).
\label{fourth}
\end{equation}
If $V_T'''(0)\neq0$, the fourth derivative jumps. Condition (\ref{gummel}) is necessary for a smooth model, but not sufficient.

\subsection*{Problem 5. Where the second term comes from}

\textbf{Lecturer:} Restore a finite $V_c$. Can a constant $A_0$ remove the jump at every gate voltage above threshold? If not, change the denominator.

\paragraph{Solution.}

\textbf{Student:} Why not? Set the bracket to zero and solve for $A_0$:
\begin{equation}
A_0=1+\delta-\frac{2V_{ov}}{V_c}.
\label{cancel}
\end{equation}

\textbf{Lecturer:} The right side changes with $V_{ov}$, so a constant $A_0$ meets it at one overdrive at most. That overdrive is
\begin{equation}
V_{ov}^{*}=\frac{V_c}{2}(1+\delta-A_0),
\label{star}
\end{equation}
and it lies above threshold if $A_0<1+\delta$. At any other overdrive the jump remains.

\textbf{Student:} So the denominator is at fault. But it contains a positive drain-source voltage, as it should.

\textbf{Lecturer:} Along the test line that voltage is $2|V_x|$, and $1+2|V_x|/V_c$ has a corner at the origin. Replace it by an even function without a corner:
\begin{equation}
1+\frac{V_{DS}}{V_c}\quad\longrightarrow\quad\sqrt{1+\left(\frac{V_{DS}}{V_c}\right)^2}.
\label{repair}
\end{equation}
Its reciprocal is $1+O(u^2)$, so the term linear in $u$ in (\ref{den}) disappears, and
\begin{equation}
I''(0^\pm)=\pm4\beta(1+\delta-A_0).
\label{repaired}
\end{equation}
With $A_0=1+\delta$ this vanishes at every overdrive.

\textbf{Student:} Haven't you thrown away velocity saturation?

\textbf{Lecturer:} The ratio of the two denominators tends to 1 as $V_{DS}/V_c\to\infty$, so they share the same leading growth.

\subsection*{Problem 6. A 180 nm nMOS}

\textbf{Lecturer:} Apply the result to a model nMOS with channel length 180~nm, a BSIM3-type source-referenced current in the form (\ref{src}), and $E_cL=0.7$~V. The other parameters are assumed: $\beta=2$~mA/V$^2$, $V_G=1.2$~V, $V_{T0}=0.45$~V, $A=1.15$ independent of bias, and
\begin{equation}
V_T=V_{T0}+\gamma\left(\sqrt{\varphi+V_{SB}}-\sqrt{\varphi}\right)
\label{body}
\end{equation}
with assumed $\gamma^2=0.25$~V and $\varphi=0.9$~V. Find the jump, and compare the possible repairs.

\paragraph{Solution.}

\textbf{Lecturer:} Differentiating (\ref{body}) at $V_{SB}=0$ gives
\begin{equation}
\delta=\frac{\gamma}{2\sqrt{\varphi}}=0.264,\qquad V_{ov}=0.750\ \mbox{V}.
\label{numbers}
\end{equation}
The two terms in the bracket of (\ref{result}) are $4(1+\delta-A_0)=0.454$ and $8V_{ov}/V_c=8.57$. Therefore
\begin{equation}
I''(0^\pm)=\mp16.2\ \mbox{mA/V}^2,
\label{value}
\end{equation}
and from left to right $I''$ drops by 32.5~mA/V$^2$.

\textbf{Student:} I computed the central second difference at the origin, $[I(h)-2I(0)+I(-h)]/h^2$. It is zero. The model passes.

\textbf{Lecturer:} For an odd function $I(-h)=-I(h)$ and $I(0)=0$, so that expression is zero whatever the jump. Stay on one side:
\begin{equation}
\frac{I(2h)-2I(h)+I(0)}{h^2}.
\label{difference}
\end{equation}
With $h=1$~mV the full current (\ref{F}) gives $-16.1$~mA/V$^2$. The mirrored points on the left give the same magnitude with a positive sign.

\textbf{Student:} Fine, it fails. I'll correct $A$ first, since that takes one line.

\textbf{Lecturer:} Compare the four combinations:

\begin{center}
\begin{tabular}{llr}
$A_0$ & Denominator & $I''(0^+)$ in mA/V$^2$\\
\hline
$1.15$ & $1+V_{DS}/V_c$ & $-16.2$\\
$1+\delta$ & $1+V_{DS}/V_c$ & $-17.1$\\
$1.15$ & $\sqrt{1+(V_{DS}/V_c)^2}$ & $0.908$\\
$1+\delta$ & $\sqrt{1+(V_{DS}/V_c)^2}$ & $0$
\end{tabular}
\end{center}

\textbf{Student:} Correcting $A$ alone makes it worse!

\textbf{Lecturer:} The two terms have opposite signs here. Your correction removes the smaller one, which was cancelling part of the larger one.

\textbf{Student:} Then I keep the old denominator and choose $A_0$ from (\ref{cancel}).

\textbf{Lecturer:} At this gate voltage that requires $A_0=-0.879$. The charge derivation gave $A_0=1+\delta$, which is positive, so this choice contradicts the bulk charge that $V_T$ describes.

\textbf{Student:} And with $A=1.15$, is there a gate voltage where the original model passes by accident?

\textbf{Lecturer:} Equation (\ref{star}) gives $V_{ov}^{*}=0.0397$~V, or $V_G=0.490$~V. A test at that one gate voltage would find no jump in $I''$, although the jump returns when the gate voltage changes. To remove it throughout the range above threshold, use $A_0=1+\delta$ together with the even denominator.